# Where do backflow and three-body terms come from in a jellium wavefunction?

## Question

I am treating the conduction electrons of a doped semiconductor as jellium, starting from a Slater–Jastrow function $\Psi_0=De^{-U}$ with $U=\sum_{i<j}u(r_{ij})$. The statement I want to understand is that one imaginary-time step, $\ln\Psi\to\ln\Psi-\tau E_L$ with the local energy $E_L=H\Psi/\Psi$, replaces the positions in the determinant by quasi-coordinates

$$\mathbf x_i=\mathbf r_i+\sum_{j\ne i}\eta(r_{ij})\,\mathbf r_{ij}$$

and adds to the exponent a three-body term proportional to $\sum_i\mathbf G_i\cdot\mathbf G_i$, where $\mathbf G_i=\sum_{j\ne i}\xi(r_{ij})\,\mathbf r_{ij}$.

How can adding a function to $\ln\Psi$ move the arguments of a determinant, particularly when that function diverges on the nodes? What are $\eta$ and $\xi$, signs included? Is there a second derivation that does not use the local energy, and what does each derivation assume?

## Answer

Both terms are built from one vector, the gradient of $U$. The determinant is evaluated at a configuration displaced by $-\tau\nabla U$, and the exponent gains $\tfrac12\tau(\nabla U)^2$. Route 1 obtains this by differentiating $\Psi_0$. Route 2 obtains it by integrating $\Psi_0$ against the free-particle propagator.

### Conventions and the result

The electrons have an isotropic effective mass $m^*$ and move in a medium of relative permittivity $\varepsilon_r$ with a uniform neutralising background. Lengths are in units of $a^*=a_0\varepsilon_r m_e/m^*$, energies in units of $E^*=E_h m^*/(m_e\varepsilon_r^2)$, and the imaginary time $\tau$ in units of $\hbar/E^*$. Here $a_0$ is the Bohr radius and $E_h$ the Hartree energy. For $N$ electrons in a periodic cube of side $L$, with the constant background energy dropped,

$$H=T+V,\qquad T=-\tfrac12\nabla^2,\qquad V=\sum_{i<j}v(\mathbf r_{ij}).$$

The configuration is $\mathbf R=(\mathbf r_1,\dots,\mathbf r_N)$, and $\nabla$ without an index is the gradient in its $3N$ dimensions. The vector $\mathbf r_{ij}=\mathbf r_i-\mathbf r_j$ is taken to the nearest periodic image and has length $r_{ij}$. There are three premises.

1. $D=D_\uparrow D_\downarrow$ is a product of plane-wave determinants with closed shells, so it can be chosen real. It obeys $TD=E_0D$, where $E_0$ is the sum of $k^2/2$ over the occupied spin orbitals.
2. The function $u$ is radial, is the same for all spin pairs, and vanishes for $r\ge b$, with $b\le L/2$. As a function of the vector $\mathbf r$ it has four continuous derivatives.
3. The potential $v$ is the periodic Coulomb interaction, rounded at short distance so that it has two continuous derivatives.

The result, at fixed $N$ and $L$, is $e^{-\tau H}\Psi_0=\Psi_1+O(\tau^2)$, with

$$\Psi_1=e^{-\tau E_0}\,D(\mathbf x_1,\dots,\mathbf x_N)\,\exp\Big[-\sum_{i<j}\tilde u(\mathbf r_{ij})+\frac\tau2\sum_i\mathbf G_i\cdot\mathbf G_i\Big].\tag{1}$$

The vectors $\mathbf x_i$ and $\mathbf G_i$ have the forms in your question, and

$$\eta=-\tau\,\frac{u'}{r},\qquad \xi=\frac{u'}{r},\qquad \tilde u=u+\tau\Big(v+u''+\frac{2u'}{r}\Big).\tag{2}$$

To put this in a compact form, differentiate the pair sum. Since $\nabla_i r_{ij}=\mathbf r_{ij}/r_{ij}$, and since each pair appears twice in the Laplacian, once for each member,

$$\nabla_iU=\sum_{j\ne i}\frac{u'(r_{ij})}{r_{ij}}\,\mathbf r_{ij}=\mathbf G_i,\qquad \tfrac12\nabla^2U=\sum_{i<j}\Big(u''+\frac{2u'}{r}\Big)_{r=r_{ij}}.\tag{3}$$

Collect the $\mathbf G_i$ into the $3N$-vector $\mathbf G=\nabla U$, and the $\mathbf x_i$ into $\mathbf X=\mathbf R-\tau\mathbf G$. Equations (1) and (2) then say

$$\Psi_1=D(\mathbf R-\tau\mathbf G)\,e^{-U-\tau W},\qquad W=E_0+V+\tfrac12\nabla^2U-\tfrac12G^2.\tag{4}$$

Each route has to arrive at (4).

### Route 1: the local-energy step

**The step.** The function $\Psi(\tau)=e^{-\tau H}\Psi_0$ solves $\partial_\tau\Psi=-H\Psi$. Where $\Psi\ne0$, division by $\Psi$ gives $\partial_\tau\ln|\Psi|=-E_L$. One Euler step is therefore

$$\ln|\Psi(\tau)|=\ln|\Psi_0|-\tau E_L+O(\tau^2),$$

with $E_L$ evaluated for $\Psi_0$.

**The local energy.** The product rule gives

$$\nabla\Psi_0=e^{-U}\,(\nabla D-D\,\mathbf G),$$

$$\nabla^2\Psi_0=e^{-U}\big[\nabla^2D-2\,\mathbf G\cdot\nabla D+D\,(G^2-\nabla^2U)\big].$$

Multiply by $-\tfrac12$, use $TD=E_0D$ and add $V\Psi_0$. This yields

$$H\Psi_0=e^{-U}\big[\mathbf G\cdot\nabla D+WD\big],\tag{5}$$

and after division by $\Psi_0$,

$$E_L=E_0+\Big(V+\tfrac12\nabla^2U\Big)-\tfrac12(\nabla U)^2+\nabla U\cdot\nabla\ln|D|.\tag{6}$$

**The four terms.** The constant $E_0$ changes the normalisation. The bracket in (6) is a sum over pairs by (3), so subtracting $\tau$ times it from $-U$ turns $u$ into $\tilde u$.

The third term enters $\ln|\Psi|$ with its sign reversed, as

$$+\frac\tau2(\nabla U)^2=\frac\tau2\sum_i\mathbf G_i\cdot\mathbf G_i.$$

This is the three-body term, with $\xi=u'/r$.

The fourth term is a directional derivative of $\ln|D|$. By Taylor's theorem, adding a small multiple of a directional derivative to a function shifts its argument:

$$\ln|D(\mathbf R)|-\tau\,\mathbf G\cdot\nabla\ln|D(\mathbf R)|=\ln|D(\mathbf R-\tau\mathbf G)|+O(\tau^2).$$

The position of electron $i$ in the determinant becomes

$$\mathbf x_i=\mathbf r_i-\tau\nabla_iU=\mathbf r_i-\tau\sum_{j\ne i}\frac{u'(r_{ij})}{r_{ij}}\,\mathbf r_{ij}.$$

This is backflow, with $\eta=-\tau u'/r$. Adding the four contributions gives the logarithm of (4) at every configuration where $D\ne0$.

**The nodes.** Near a node on which $\nabla D\neq0$, let $d$ be the signed distance along the normal $\nabla D/|\nabla D|$, and let $G_n$ be the normal component of $\mathbf G$. The fourth term of (6) behaves as $G_n/d$. If $G_n\ne0$, the literal product $\Psi_0e^{-\tau E_L}$ contains $e^{-\tau G_n/d}$ and is unbounded on one side of the node. The logarithmic expansion is therefore not uniform there.

Take the same step on $\Psi$ itself. Equation (5) contains no division by $D$, and it gives

$$(1-\tau H)\Psi_0=e^{-U}\big[D-\tau\,\mathbf G\cdot\nabla D-\tau WD\big].\tag{7}$$

Expanding (4) to first order in $\tau$ gives the same right-hand side. The remainder of that expansion is uniformly $O(\tau^2)$, because $\mathbf G$, $W$ and the derivatives of $D$ are bounded. Premises 2 and 3 also make $H^2\Psi_0$ bounded, so Taylor's theorem in $\tau$ gives $e^{-\tau H}\Psi_0=(1-\tau H)\Psi_0+O(\tau^2)$. Hence (4) holds on the nodes as well. The pole of $E_L$ is what results from expanding the logarithm of a function whose zero has moved.

### Route 2: completing the square in the propagator

**Splitting.** Under the premises, the Lie–Trotter formula gives

$$e^{-\tau H}\Psi_0=e^{-\tau V}e^{-\tau T}\Psi_0+O(\tau^2).\tag{8}$$

The kinetic factor is a Gaussian average over displacements $\mathbf S$ of the whole configuration:

$$(e^{-\tau T}f)(\mathbf R)=\int\frac{d^{3N}S}{(2\pi\tau)^{3N/2}}\;e^{-S^2/2\tau}\,f(\mathbf R+\mathbf S).\tag{9}$$

The integral extends over all space, with $f$ continued periodically. To verify (9), insert a plane wave $e^{i\mathbf K\cdot\mathbf R}$: both sides multiply it by $e^{-\tau K^2/2}$.

**Separating the slope of $U$.** Hold $\mathbf R$ fixed, and let $M$ be the matrix of second derivatives of $U$ at that point, so that $\operatorname{tr}M=\nabla^2U$. Keep the linear part of $U$ in the exponent and expand the rest:

$$e^{-U(\mathbf R+\mathbf S)}=e^{-U(\mathbf R)}\,e^{-\mathbf G\cdot\mathbf S}\,B(\mathbf S),$$

$$B(\mathbf S)=1-\tfrac12\,\mathbf S\cdot M\mathbf S+C_3(\mathbf S)+C_4(\mathbf S).$$

Here $C_3$ is a homogeneous cubic polynomial. By premise 2, the remainder $C_4$ is bounded by a constant times $S^4e^{GS}$, where $G$ and $S$ are the lengths of the two vectors.

**Completing the square.** The linear term combines with the Gaussian:

$$-\frac{S^2}{2\tau}-\mathbf G\cdot\mathbf S=-\frac{(\mathbf S+\tau\mathbf G)^2}{2\tau}+\frac\tau2G^2.\tag{10}$$

The Jastrow factor thus moves the centre of the Gaussian by $-\tau\mathbf G$ and multiplies its weight by $e^{\tau G^2/2}$. Put $\mathbf Y=\mathbf S+\tau\mathbf G$, so that $\mathbf R+\mathbf S=\mathbf X+\mathbf Y$. Then

$$e^{-\tau T}\Psi_0=e^{-U+\tau G^2/2}\,\big\langle D(\mathbf X+\mathbf Y)\,B(\mathbf Y-\tau\mathbf G)\big\rangle,\tag{11}$$

where the brackets average over independent Gaussian components of $\mathbf Y$, each with mean zero and variance $\tau$.

**The leading term of $B$.** Multiplied out, $D$ is a sum of $3N$-dimensional plane waves. Their wavevectors are permutations of the same occupied set, so each has $K^2=2E_0$. Each is damped by the same factor, and

$$\langle D(\mathbf X+\mathbf Y)\rangle=e^{-\tau E_0}D(\mathbf X)\tag{12}$$

for every $\tau>0$. The determinant comes out of the integral evaluated at the quasi-coordinates.

**The remaining terms of $B$.** With $\mathbf S=\mathbf Y-\tau\mathbf G$, and with $\alpha,\beta,\gamma$ labelling the $3N$ components, the moments needed are

$$\langle S_\alpha S_\beta\rangle=\tau\delta_{\alpha\beta}+\tau^2G_\alpha G_\beta,$$

$$\langle S_\alpha S_\beta Y_\gamma\rangle=-\tau^2(G_\alpha\delta_{\beta\gamma}+G_\beta\delta_{\alpha\gamma}).$$

The third moments of $\mathbf S$ are $O(\tau^2)$, because the odd moments of $\mathbf Y$ vanish. All fourth moments are $O(\tau^2)$ too. Expanding $D(\mathbf X+\mathbf Y)$ about $\mathbf X$ therefore gives

$$\big\langle D(\mathbf X+\mathbf Y)\,\mathbf S\cdot M\mathbf S\big\rangle=\tau\,D(\mathbf X)\,\nabla^2U+O(\tau^2),$$

while $C_3$ and $C_4$ contribute at order $\tau^2$ or higher.

**Assembly.** Insert these averages into (11), and the outcome into (8):

$$e^{-\tau H}\Psi_0=D(\mathbf X)\,e^{-U-\tau V+\tau G^2/2}\Big[e^{-\tau E_0}-\frac\tau2\nabla^2U\Big]+O(\tau^2).$$

The square bracket equals $\exp[-\tau(E_0+\tfrac12\nabla^2U)]$ up to $O(\tau^2)$, which gives (4). Backflow is the displaced centre in (10), and the three-body term is the constant left over in the same square. That common origin fixes the relation $\eta=-\tau\xi$.

### What the two terms do

**Antisymmetry is kept.** Exchanging two electrons of the same spin exchanges their quasi-coordinates and leaves the exponent in (1) unchanged. Hence $\Psi_1$ changes sign. Where $u'<0$, $\eta$ is positive, and the contribution of electron $j$ to $\mathbf x_i$ points away from $j$.

**Backflow moves the nodes.** Near a node, $D(\mathbf R-\tau\mathbf G)$ is proportional to $d-\tau G_n$ to first order. The node therefore moves by $\tau G_n$ along its normal. A change of $u$ or the addition of the three-body term cannot do this, since each multiplies the wavefunction by a positive factor.

**The square contains pairs and triplets.** Separate equal and unequal partners in $\mathbf G_i\cdot\mathbf G_i$:

$$\frac\tau2\sum_i\mathbf G_i\cdot\mathbf G_i=\tau\sum_{i<j}u'(r_{ij})^2+Q,$$

$$Q=\tau\sum_i\;\sum_{\substack{j<l\\ j,l\ne i}}u'(r_{ij})\,u'(r_{il})\cos\theta_{jil}.\tag{13}$$

Here $\theta_{jil}$ is the angle at electron $i$ between the directions to $j$ and $l$. The first sum can be absorbed by replacing $\tilde u$ with $\tilde u-\tau u'^2$. For a decreasing $u$, a term of $Q$ raises the amplitude when its angle is acute and lowers it when its angle is obtuse.

**The energy falls.** Let $E(\tau)=\langle\Psi_1|H|\Psi_1\rangle/\langle\Psi_1|\Psi_1\rangle$. At $\tau=0$ we have $\partial_\tau\Psi_1=-H\Psi_0$, so the quotient rule gives

$$\frac{dE}{d\tau}\Big|_{\tau=0}=-2\Big(\overline{E_L^2}-\overline{E_L}^{\,2}\Big),$$

with the bars denoting averages over the normalised density $\Psi_0^2$. A sufficiently small step lowers the energy unless $\Psi_0$ is already an eigenfunction.

### Numbers for a model semiconductor

Assume a model with $m^*/m_e$ = 0.2, $\varepsilon_r$ = 12 and electron density $n$ = 1.0 × 10¹⁸ cm⁻³. Then $a^*$ = 3.18 nm, $E^*$ = 37.8 meV, and the density parameter is $r_s=(3/4\pi n)^{1/3}/a^*$ = 1.95. For $r<b$ take

$$u=u_0\Big(1-\frac{r^2}{b^2}\Big)^5,\qquad \eta=-\tau\xi=\frac{10\,\tau u_0}{b^2}\Big(1-\frac{r^2}{b^2}\Big)^4,$$

and zero beyond, which satisfies premise 2 in a box with $L\ge2b$. The assumed parameters are $u_0$ = 0.5, $b$ = 20 nm and $\tau$ = 0.2. In the reduced units of the formulas, $b$ = 6.30.

The backflow function starts at $\eta(0)$ = 0.0252. The displacement $r\eta(r)$ due to one neighbour peaks at $r=b/3$, where it is 0.105 nm.

Now place three electrons at the spacing $s=b/2$ = 10 nm, which equals $n^{-1/3}$, with all others out of range. In an equilateral triangle each of the three angles has cosine $\tfrac12$. In a straight chain the middle angle has cosine $-1$, and the terms of $Q$ centred on the ends vanish because $u'(2s)=0$.

| Arrangement | Outward displacement $\lvert\mathbf x_i-\mathbf r_i\rvert$ | Contribution to $Q$ |
|---|---|---|
| Triangle | $\sqrt3\,\tau\lvert u'(s)\rvert$, or 0.138 nm, at each corner | $\tfrac32\tau u'(s)^2$ = 0.00473 |
| Chain | $\tau\lvert u'(s)\rvert$, or 0.0797 nm, at each end; zero in the middle | $-\tau u'(s)^2$ = −0.00315 |

These values belong to the model and to the assumed $u$ and $\tau$.

### What each route assumes

**Both routes** use a kinetic energy quadratic in momentum, a determinant that is an eigenfunction of $T$, and a radial pair form for $U$. The radial form is what turns $\nabla_iU$ into a sum of scalar functions times $\mathbf r_{ij}$. Both work to first order in $\tau$ at fixed $N$ and $L$, and neither establishes the $\tau^2$ terms of (4). At this order $\eta$ and $\xi$ are fixed by $u$ and $\tau$, while the interaction $v$ enters through $\tilde u$.

**Route 1** is local. Equations (5) to (7) need $V$ to be finite and $U$ to be twice differentiable at the configuration considered, and the logarithmic form also needs $D\ne0$. The full smoothness premises enter when (7) is identified with $e^{-\tau H}\Psi_0$ up to a uniform $O(\tau^2)$ error. Writing $D-\tau\mathbf G\cdot\nabla D$ as a determinant with shifted arguments is a choice among expressions that agree to first order. This choice stays bounded at the nodes.

**Route 2** needs the splitting (8) and the Gaussian kernel (9). It samples displacements of order $\sqrt\tau$ in each coordinate, so it needs bounds on the derivatives of $U$ around the configuration as well as at it. It makes no division by $D$, and the nodes need no separate argument. The shifted determinant follows from (10) and (12), which hold for every $\tau$. The expansion in $\tau$ enters through the splitting and through $B$.

**A Coulomb singularity separates the two sets of premises.** Let $v$ behave as $1/r$ at short distance, and give $u$ a cusp, $u'(0)=-c$ with $c\neq0$. Equations (5) to (7) still hold wherever no two electrons coincide. By (2), $\tilde u$ contains $\tau(1-2c)/r$, which vanishes for $c=\tfrac12$. However, $\eta$ behaves as $\tau c/r$, so the displacement keeps the length $\tau|c|$ as $r\to0$ and reverses when the two electrons pass through each other. The second derivative of $u$ transverse to $\mathbf r$ is $u'/r$, which behaves as $-c/r$, so $M$ is unbounded and the uniform error estimate of Route 2 is lost. With a cusp, what Route 1 establishes is that (1) agrees with $(1-\tau H)\Psi_0$ to first order in $\tau$ at each configuration of distinct positions.